**Trigonal warping at the K valley: Löwdin coefficients against exact diagonalization**

The program treats an electron in a two-dimensional model crystal with bands c and v at K, where the off-diagonal element is H_cv = γq₋ + κq₊², with q± = qx ± iqy and φ measured from the Γ–K axis. It computes γ, κ and the diagonal cubic terms d_c and d_v from momentum matrix elements in a plane-wave basis. It asserts that γ and κ agree with an effective 2×2 matrix built from exact eigenvectors, and that the quadratic and cubic energy coefficients agree with the exact bands. Further assertions cover the loss of all anisotropy when the third C3 class is deleted, the sign reversal in the opposite valley, the basis dependence of κ, the gapless limit and the closed formulas for three plane waves. For the chosen parameters κ is −0.0692 eV nm² and the gap is 2.007 eV. The valence contour 50 meV below the band edge is warped by 5.6 % in exact diagonalization of the model, 5.5 % in the full cubic formula and 7.5 % with κ alone. The output thus shows that the diagonal cubic terms matter for each single band, while they nearly cancel in the transition energy of this nearly-free-electron model, where one remote state dominates. This near-cancellation is not a general rule and becomes less complete in a stronger potential.

## Numerical verification

```python
"""Trigonal warping at the K valley from Lowdin partitioning.

Result under test, for bands c (upper) and v (lower) at K:
  H_cv = gamma*q_minus + kappa*q_plus**2,  q_plus = qx + i*qy
  kappa = 1/2 sum_r W_cr W_rv [1/(Ec-Er) + 1/(Ev-Er)]
where W = (hbar/2m) p_minus (times hbar for wave numbers) and r runs over
remote bands. kappa adds +-2*gamma*kappa/gap * q^3 cos(3 phi) to the bands;
third-order diagonal terms add to it. phi is measured from the Gamma-K axis.
Model: electron in a 2D potential with first-star Fourier components
V exp(+-i theta). Energies in eV, lengths in nm.
"""
import numpy as np
from scipy.constants import hbar, m_e, e
from scipy.optimize import brentq

h = hbar**2 / (2 * m_e) / e * 1e18          # hbar^2/2m in eV nm^2
a, V, theta = 0.32, 1.5, np.deg2rad(-20.0)
K = 4 * np.pi / (3 * a)
corner = K * np.exp(2j * np.pi * np.arange(3) / 3)   # equivalent K points
star = np.roll(corner, -1) - corner                # first-star vectors
phis = 2 * np.pi * np.arange(24) / 24


class Crystal:
    """Plane-wave Hamiltonian; wave vectors are stored as kx + i*ky."""

    def __init__(self, cutoff, theta, valley=1):
        n = np.arange(-10, 11)
        g = (n[:, None] * star[0] + n[None, :] * star[1]).ravel()
        k = valley * K + g
        self.k = k[abs(k) < cutoff * K]
        diff = self.k[:, None] - self.k[None, :]
        self.pot = np.zeros(diff.shape, complex)
        for s in star:
            self.pot += V * np.exp(1j * theta) * (abs(diff - s) < 1e-6)
            self.pot += V * np.exp(-1j * theta) * (abs(diff + s) < 1e-6)

    def ham(self, q, phi):
        return np.diag(h * abs(self.k + q * np.exp(1j * phi))**2) + self.pot

    def bands(self, q, phi):
        return np.linalg.eigvalsh(self.ham(q, phi))


def kp_analysis(crystal):
    """Band-edge states, selection rules and Lowdin coefficients at K."""
    k = crystal.k
    rot = (abs(k[:, None] - k[None, :] * np.exp(2j * np.pi / 3)) < 1e-6) * 1.0
    assert np.allclose(rot.sum(axis=0), 1)
    H0 = crystal.ham(0, 0)
    assert np.allclose(rot @ H0, H0 @ rot)
    # the small commuting term only separates degenerate states by C3 class
    _, U = np.linalg.eigh(H0 + 1e-3j * (rot - rot.T))
    E = np.einsum('in,ij,jn->n', U.conj(), H0, U).real
    order = np.argsort(E)
    E, U = E[order], U[:, order]
    c3 = np.einsum('in,ij,jn->n', U.conj(), rot, U)
    assert np.allclose(abs(c3), 1, atol=1e-7)
    l = np.rint(-np.angle(c3) * 3 / (2 * np.pi)).astype(int) % 3
    assert set(l[:2]) == {1, 2}
    v = int(np.where(l[:2] == 1)[0][0])
    c = 1 - v
    T = h * U.conj().T @ (k[:, None] * U)
    U[:, v] *= np.exp(-1j * np.angle(T[c, v]))       # makes gamma positive
    T = h * U.conj().T @ (k[:, None] * U)
    forbidden = (l[:, None] - l[None, :] - 1) % 3 != 0
    assert abs(T[forbidden]).max() < 1e-7
    W = T.conj().T
    r = np.arange(2, len(E))
    dc, dv = E[c] - E[r], E[v] - E[r]
    parts = 0.5 * W[c, r] * W[r, v] * (1 / dc + 1 / dv)
    kappa = parts.sum()
    assert abs(kappa.imag) < 1e-7 * abs(kappa)
    out = dict(E=E, U=U, l=l, c=c, v=v, gamma=T[c, v].real,
               kappa=kappa.real, first=parts[0].real, gap=E[c] - E[v])
    if abs(out['gap']) > 1e-6:
        loop = (W[c, r] * W[r, v] / (dc * dv)).sum() * W[v, c]
        for name, n, d in (('c', c, dc), ('v', v, dv)):
            remote = (W[n, r] / d) @ W[np.ix_(r, r)] @ (W[r, n] / d)
            out['d' + name] = 2 * (remote - 0.5 * loop).real
            others = np.arange(len(E)) != n
            out['A' + name] = h + ((abs(T[n])**2 + abs(T[:, n])**2)[others]
                                   / (E[n] - E[others])).sum()
        out['K3'] = 2 * out['gamma'] * out['kappa'] / out['gap']
        out['Cc'] = out['K3'] + out['dc']
        out['Cv'] = -out['K3'] + out['dv']
    return out


def limit(f, q=0.1):
    """Small-q limit of f, whose leading correction is quadratic in q."""
    return (4 * f(q / 2) - f(q)) / 3


def cos3(values):
    return 2 * np.mean(np.asarray(values) * np.cos(3 * phis))


def cubic_exact(crystal, band):
    return limit(lambda q: cos3([crystal.bands(q, p)[band]
                                 for p in phis]) / q**3)


def effective_matrix(crystal, s, q, phi):
    """2x2 matrix from exact eigenvectors, symmetrically orthonormalized."""
    energy, vec = np.linalg.eigh(crystal.ham(q, phi))
    left, _, right = np.linalg.svd(s['U'][:, [s['c'], s['v']]].conj().T
                                   @ vec[:, :2])
    w = left @ right
    return w @ np.diag(energy[:2]) @ w.conj().T


def close(x, y, rel):
    return abs(x - y) <= rel * abs(y)


full = Crystal(6.1, theta)
s = kp_analysis(full)
gamma, kappa, gap = s['gamma'], s['kappa'], s['gap']
Ec, Ev = s['E'][s['c']], s['E'][s['v']]
assert gap > 0
assert close(kp_analysis(Crystal(8.1, theta))['kappa'], kappa, 1e-4)

# Off-diagonal coefficients against the exact effective matrix
kappa_num = limit(lambda q: np.mean(
    [effective_matrix(full, s, q, p)[0, 1] * np.exp(-2j * p)
     for p in phis]) / q**2)
gamma_num = limit(lambda q: np.mean(
    [effective_matrix(full, s, q, p)[0, 1] * np.exp(1j * p)
     for p in phis]) / q)
assert close(kappa_num, kappa, 1e-3) and close(gamma_num, gamma, 1e-4)

# Quadratic and cubic energy coefficients against exact bands
Cc_num, Cv_num = cubic_exact(full, 1), cubic_exact(full, 0)
assert close(Cc_num, s['Cc'], 2e-3) and close(Cv_num, s['Cv'], 2e-3)
for band, edge, name in ((1, Ec, 'Ac'), (0, Ev, 'Av')):
    A_num = limit(lambda q: np.mean([full.bands(q, p)[band] - edge
                                     for p in phis]) / q**2)
    assert close(A_num, s[name], 1e-3)

# Without the third C3 class every contour must be a circle
keep = s['U'][:, s['l'] != 0]
cut = np.array([np.linalg.eigvalsh(keep.conj().T @ full.ham(1.0, p)
                                   @ keep)[:2] for p in phis])
whole = np.array([full.bands(1.0, p)[:2] for p in phis])
spread_cut, spread_full = np.ptp(cut, axis=0), np.ptp(whole, axis=0)
assert spread_cut.max() < 1e-9 and spread_full.min() > 1e-3

# The opposite valley has the opposite warping
Cv_other = cubic_exact(Crystal(6.1, theta, valley=-1), 0)
assert close(Cv_other, -Cv_num, 1e-5)


def two_band(q, phi):
    qp = q * np.exp(1j * phi)
    off = gamma * qp.conjugate() + kappa * qp**2
    mc, mv = s['Ac'] - gamma**2 / gap, s['Av'] + gamma**2 / gap
    return np.array([[Ec + mc * q**2, off],
                     [np.conj(off), Ev + mv * q**2]])


for band, sign in ((1, 1), (0, -1)):
    C2 = limit(lambda q: cos3([np.linalg.eigvalsh(two_band(q, p))[band]
                               for p in phis]) / q**3)
    assert close(C2, sign * 2 * gamma * kappa / gap, 2e-3)


def rotated(q, phi):
    """Basis change that moves kappa from off-diagonal to diagonal."""
    x = -kappa / gap * q**2
    ph = np.exp(2j * phi)
    u = np.array([[np.cos(x), np.sin(x) * ph],
                  [-np.sin(x) * np.conj(ph), np.cos(x)]])
    return u.conj().T @ two_band(q, phi) @ u


kappa_rot = limit(lambda q: np.mean([rotated(q, p)[0, 1] * np.exp(-2j * p)
                                     for p in phis]) / q**2)
diag_rot = limit(lambda q: cos3([rotated(q, p)[0, 0].real
                                 for p in phis]) / q**3)
assert abs(kappa_rot) < 1e-3 * abs(kappa)
assert close(diag_rot, s['K3'], 2e-3)

# Gapless case: half the splitting warps as kappa q^2 cos(3 phi)
gapless = Crystal(6.1, 0.0)
s0 = kp_analysis(gapless)
assert abs(s0['gap']) < 1e-9
kappa0_num = limit(lambda q: cos3(
    [np.diff(gapless.bands(q, p)[:2])[0] / 2 for p in phis]) / q**2)
assert close(kappa0_num, s0['kappa'], 2e-3)

# Three plane waves: closed formulas
three = Crystal(1.1, theta)
s3 = kp_analysis(three)
E3 = h * K**2 + 2 * V * np.cos(theta - 2 * np.pi * np.array([1, -1, 0]) / 3)
g3 = h * K
k3 = g3**2 / 2 * (1 / (E3[1] - E3[2]) + 1 / (E3[0] - E3[2]))
assert np.allclose(s3['E'], E3) and close(s3['gamma'], g3, 1e-9)
assert close(s3['kappa'], k3, 1e-9)
gap_warp3 = cubic_exact(three, 1) - cubic_exact(three, 0)
assert close(gap_warp3, 4 * g3 * k3 / (E3[1] - E3[0]), 2e-3)
for p in (0.0, 0.4, 1.3):
    q = 2.0
    for lam in three.bands(q, p) - h * q**2:
        sec = (np.prod(lam - E3) - g3**2 * q**2 * np.sum(lam - E3)
               - 2 * g3**3 * q**3 * np.cos(3 * p))
        assert abs(sec) < 1e-9

# Valence contour below the band edge
depth = 0.05
radius = [brentq(lambda q: full.bands(q, p)[0] - Ev + depth, 0.1, 1.5)
          for p in (0.0, np.pi)]
warp_exact = (radius[0] - radius[1]) / (radius[0] + radius[1])
q0 = np.sqrt(depth / -s['Av'])
warp_full = s['Cv'] * q0 / (-2 * s['Av'])
warp_kappa = -s['K3'] * q0 / (-2 * s['Av'])
assert close(warp_full, warp_exact, 0.1)

qe = 0.5
dE = (full.bands(qe, 0)[:2] - full.bands(qe, np.pi)[:2]) * 1e3
unit = 2 * qe**3 * 1e3

print(f"lattice constant a = {a:.2f} nm")
print(f"V = {V:.2f} eV, theta = {np.rad2deg(theta):.0f} deg")
print(f"hbar^2/2m = {h:.6f} eV nm^2")
print(f"K = {K:.4f} 1/nm")
print(f"plane waves = {len(full.k)}")
print("THREE PLANE WAVES")
print(f"Ev, Ec, Er = {E3[0]:.4f}, {E3[1]:.4f}, {E3[2]:.4f} eV")
print(f"gap = {E3[1] - E3[0]:.4f} eV")
print(f"gamma = {g3:.5f} eV nm")
print(f"kappa = {k3:.5f} eV nm^2")
print(f"cubic c, v = {s3['Cc']:.5f}, {s3['Cv']:.5f} eV nm^3")
print(f"2 gamma kappa/gap = {s3['K3']:.5f} eV nm^3")
print(f"diagonal dc, dv = {s3['dc']:.5f}, {s3['dv']:.5f} eV nm^3")
print(f"transition warping, exact bands = {gap_warp3:.5f} eV nm^3")
print("CONVERGED PLANE-WAVE MODEL")
print(f"Ev, Ec = {Ev:.4f}, {Ec:.4f} eV")
print(f"lowest remote level = {s['E'][2]:.4f} eV")
print(f"gap = {gap:.4f} eV")
print(f"gamma = {gamma:.5f} eV nm")
print(f"kappa, Lowdin sum = {kappa:.5f} eV nm^2")
print(f"kappa, exact effective matrix = {kappa_num.real:.5f} eV nm^2")
print(f"kappa from lowest remote band = {s['first']:.5f} eV nm^2")
print(f"quadratic Ac, Av = {s['Ac']:.5f}, {s['Av']:.5f} eV nm^2")
print(f"2 gamma kappa/gap = {s['K3']:.5f} eV nm^3")
print(f"diagonal dc, dv = {s['dc']:.5f}, {s['dv']:.5f} eV nm^3")
print(f"cubic c: formula {s['Cc']:.5f}, bands {Cc_num:.5f} eV nm^3")
print(f"cubic v: formula {s['Cv']:.5f}, bands {Cv_num:.5f} eV nm^3")
print(f"cubic v at opposite valley = {Cv_other:.5f} eV nm^3")
print(f"ENERGY, M minus Gamma direction, q = {qe:.1f} 1/nm")
print(f"c: exact {dE[1]:.3f}, cubic {s['Cc'] * unit:.3f}, "
      f"kappa only {s['K3'] * unit:.3f} meV")
print(f"v: exact {dE[0]:.3f}, cubic {s['Cv'] * unit:.3f}, "
      f"kappa only {-s['K3'] * unit:.3f} meV")
print(f"c-v: exact {dE[1] - dE[0]:.3f}, "
      f"cubic {(s['Cc'] - s['Cv']) * unit:.3f}, "
      f"kappa only {2 * s['K3'] * unit:.3f} meV")
print("ANGULAR ENERGY SPREAD, q = 1.0 1/nm")
print(f"all bands: v {spread_full[0] * 1e3:.2f}, "
      f"c {spread_full[1] * 1e3:.2f} meV")
print(f"third class deleted: below 1e-6 meV = {spread_cut.max() < 1e-9}")
print(f"VALENCE CONTOUR, depth = {depth * 1e3:.0f} meV")
print(f"mean-radius estimate q0 = {q0:.4f} 1/nm")
print(f"radius to M, to Gamma = {radius[0]:.4f}, {radius[1]:.4f} 1/nm")
print(f"relative warping, exact = {100 * warp_exact:.2f} %")
print(f"relative warping, cubic formula = {100 * warp_full:.2f} %")
print(f"relative warping, kappa only = {100 * warp_kappa:.2f} %")
print("GAPLESS CASE, theta = 0")
print(f"gamma = {s0['gamma']:.5f} eV nm")
print(f"kappa, Lowdin sum = {s0['kappa']:.5f} eV nm^2")
print(f"kappa, from band splitting = {kappa0_num:.5f} eV nm^2")
print("OK")
```

Output:

```
lattice constant a = 0.32 nm
V = 1.50 eV, theta = -20 deg
hbar^2/2m = 0.038100 eV nm^2
K = 13.0900 1/nm
plane waves = 48
THREE PLANE WAVES
Ev, Ec, Er = 4.2302, 6.0074, 9.3474 eV
gap = 1.7772 eV
gamma = 0.49873 eV nm
kappa = -0.06154 eV nm^2
cubic c, v = -0.04180, 0.02728 eV nm^3
2 gamma kappa/gap = -0.03454 eV nm^3
diagonal dc, dv = -0.00726, -0.00726 eV nm^3
transition warping, exact bands = -0.06908 eV nm^3
CONVERGED PLANE-WAVE MODEL
Ev, Ec = 3.8800, 5.8874 eV
lowest remote level = 8.7921 eV
gap = 2.0075 eV
gamma = 0.49581 eV nm
kappa, Lowdin sum = -0.06919 eV nm^2
kappa, exact effective matrix = -0.06919 eV nm^2
kappa from lowest remote band = -0.06924 eV nm^2
quadratic Ac, Av = 0.07484, -0.13766 eV nm^2
2 gamma kappa/gap = -0.03418 eV nm^3
diagonal dc, dv = -0.00888, -0.00895 eV nm^3
cubic c: formula -0.04305, bands -0.04305 eV nm^3
cubic v: formula 0.02523, bands 0.02523 eV nm^3
cubic v at opposite valley = -0.02523 eV nm^3
ENERGY, M minus Gamma direction, q = 0.5 1/nm
c: exact -10.401, cubic -10.763, kappa only -8.544 meV
v: exact 6.051, cubic 6.308, kappa only 8.544 meV
c-v: exact -16.453, cubic -17.071, kappa only -17.089 meV
ANGULAR ENERGY SPREAD, q = 1.0 1/nm
all bands: v 43.21, c 75.70 meV
third class deleted: below 1e-6 meV = True
VALENCE CONTOUR, depth = 50 meV
mean-radius estimate q0 = 0.6027 1/nm
radius to M, to Gamma = 0.6482, 0.5797 1/nm
relative warping, exact = 5.58 %
relative warping, cubic formula = 5.52 %
relative warping, kappa only = 7.48 %
GAPLESS CASE, theta = 0
gamma = 0.49360 eV nm
kappa, Lowdin sum = -0.06189 eV nm^2
kappa, from band splitting = -0.06189 eV nm^2
OK
```
